**Polar phonon energy loss: formula, maximum and an SiO$_2$ example**

For a parabolic-band electron at zero temperature, the program tests the loss per path length $S=m\omega\Delta\,\mathrm{arccosh}(\sqrt x)/x$, in atomic units. Here $m$ is the band mass, $\omega$ the phonon energy, $x=E/\omega$ the scaled electron energy, and $\Delta$ the difference of inverse dielectric constants above and below the mode. It asserts agreement with a calculation from a damped dielectric function, which contains no delta function; the largest relative difference printed is $1.1\times10^{-4}$. Quadrature over final directions tests the emission rate, energy loss, momentum loss and both limits. Further assertions confirm a single loss maximum on the sampled energy range, at $x=1.7235$ for three parameter sets, and the separate maximum of rate and momentum loss at $x=3.2767$. Integration of the mean energy balance confirms the stable and unstable balance energies at 0.5 MV/cm. For rough SiO$_2$ parameters the peak loss is 0.0719 eV/nm, equivalent to 0.719 MV/cm. The output also shows a lifetime width of 0.87 phonon energies, so the lowest-order result gives a scale for this oxide and not a precise prediction.

## Numerical verification

```python
"""
Energy loss per unit path length of an electron emitting polar optical phonons.

Result under test (Hartree atomic units, zero temperature, parabolic band):
    S(E) = m * w * D * arccosh(sqrt(x)) / x,   x = E / w > 1,
with one maximum at x = cosh(u)**2, where 2 u tanh(u) = 1 (x = 1.72).
Symbols: m band mass, w phonon energy, D = 1/eps_high - 1/eps_low,
eps_high and eps_low the dielectric constants above and below the phonon mode,
E electron energy, k wavenumber, v speed, W emission rate.
The reference side uses quadrature over final states, and also a damped
dielectric function in which no delta function occurs.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq, minimize_scalar

HARTREE_EV = const.physical_constants["Hartree energy in eV"][0]
BOHR_NM = const.physical_constants["Bohr radius"][0] * 1e9
TIME_FS = const.physical_constants["atomic unit of time"][0] * 1e15
KB_EV = const.k / const.e
EV_PER_NM = HARTREE_EV / BOHR_NM          # one atomic unit of force
MV_PER_CM = 10.0 * EV_PER_NM              # the same force on one charge e

NODES, WEIGHTS = np.polynomial.legendre.leggauss(400)


def wavenumber(energy, mass, nonpar=0.0):
    return np.sqrt(2 * mass * energy * (1 + nonpar * energy))


def speed(energy, mass, nonpar=0.0):
    return wavenumber(energy, mass, nonpar) / (mass * (1 + 2 * nonpar * energy))


def shell_rates(energy, phonon, coupling, mass, nonpar=0.0, sign=1):
    """Rate and forward-momentum loss rate, by quadrature over directions.

    sign=+1 is emission, sign=-1 absorption; occupation factors are left out.
    """
    final = energy - sign * phonon
    if final <= 0:
        return 0.0, 0.0
    k = wavenumber(energy, mass, nonpar)
    kf = wavenumber(final, mass, nonpar)
    q_squared = k**2 + kf**2 - 2 * k * kf * NODES
    density = phonon * coupling * kf**2 / speed(final, mass, nonpar) / q_squared
    return np.sum(WEIGHTS * density), np.sum(WEIGHTS * density * (k - kf * NODES))


def numeric_loss(energy, modes, mass, nonpar=0.0, temperature=0.0):
    """Net energy loss per path length, summed over (phonon, coupling) modes."""
    total = 0.0
    for phonon, coupling in modes:
        occupation = 0.0
        if temperature > 0:
            occupation = 1 / np.expm1(phonon * HARTREE_EV / (KB_EV * temperature))
        emission = shell_rates(energy, phonon, coupling, mass, nonpar, 1)[0]
        net = (occupation + 1) * emission
        if occupation > 0:
            net -= occupation * shell_rates(energy, phonon, coupling, mass,
                                            nonpar, -1)[0]
        total += phonon * net
    return total / speed(energy, mass, nonpar)


def dielectric_loss(energy, phonon, eps_high, eps_low, mass, damping):
    """Loss from Im(-1/eps) of a damped lattice oscillator."""
    transverse_sq = phonon**2 * eps_high / eps_low
    half = damping / 2
    t_low, t_high = np.arctan(-phonon / half), np.arctan((energy - phonon) / half)
    t = 0.5 * (t_high - t_low) * NODES + 0.5 * (t_high + t_low)
    transfer = phonon + half * np.tan(t)
    jacobian = 0.5 * (t_high - t_low) * half / np.cos(t)**2
    eps = eps_high + (eps_low - eps_high) * transverse_sq / (
        transverse_sq - transfer**2 - 1j * damping * transfer)
    k = wavenumber(energy, mass)
    kf = wavenumber(np.maximum(energy - transfer, 0.0), mass)
    q_squared = k**2 + kf[:, None]**2 - 2 * k * kf[:, None] * NODES[None, :]
    angular = np.sum(WEIGHTS / q_squared, axis=1)
    power = transfer * mass * kf * (2 / np.pi) * angular * np.imag(-1 / eps)
    return np.sum(WEIGHTS * jacobian * power) / speed(energy, mass)


def shape(x):
    """Derived loss in units of m*w*D."""
    x = np.asarray(x, dtype=float)
    safe = np.maximum(x, 1.0)
    return np.where(x > 1, np.arccosh(np.sqrt(safe)) / safe, 0.0)


def find_peak(function, low, high):
    found = minimize_scalar(lambda z: -function(z), bounds=(low, high),
                            method="bounded", options={"xatol": 1e-9})
    return found.x, -found.fun


# Rough typical values for SiO2
mass = 0.5
phonon_ev, low_phonon_ev = 0.153, 0.063
eps_high, eps_mid, eps_static = 2.25, 3.0, 3.9
gap_ev, temperature = 9.0, 300.0
thickness_nm, oxide_field, weak_field = 10.0, 8.0, 0.5
phonon = phonon_ev / HARTREE_EV
coupling = 1 / eps_high - 1 / eps_mid
scale = mass * phonon * coupling
alpha = coupling * np.sqrt(mass / (2 * phonon))
upper = [(phonon, coupling)]
both = upper + [(low_phonon_ev / HARTREE_EV, 1 / eps_mid - 1 / eps_static)]

# Derived maxima
u_loss = brentq(lambda u: 2 * u * np.tanh(u) - 1, 0.1, 3)
u_mom = brentq(lambda u: u * np.tanh(u) - 1, 0.1, 3)
x_loss, x_mom = np.cosh(u_loss)**2, np.cosh(u_mom)**2
height = u_loss - 1 / (4 * u_loss)

# Test: loss formula against the dielectric function, including the coupling
dielectric_error = 0.0
for x in (1.3, 1.72, 4.0):
    reference = dielectric_loss(x * phonon, phonon, eps_high, eps_mid, mass,
                                1e-4 * phonon)
    dielectric_error = max(dielectric_error,
                           abs(reference / (scale * shape(x)) - 1))
assert dielectric_error < 2e-3            # finite damping leaves a small tail

# Test: rate, loss and momentum loss against quadrature over directions
for x in (1.05, 1.5, 3.0, 9.0):
    u = np.arccosh(np.sqrt(x))
    rate, momentum = shell_rates(x * phonon, phonon, coupling, mass)
    assert abs(rate / (2 * alpha * phonon * u / np.sqrt(x)) - 1) < 1e-8
    assert abs(numeric_loss(x * phonon, upper, mass) / (scale * shape(x)) - 1) < 1e-8
    assert abs(momentum / (scale * (u / x + np.tanh(u))) - 1) < 1e-8

# Test: threshold and high-energy limits
near = numeric_loss((1 + 1e-4) * phonon, upper, mass) / scale
far = numeric_loss(40 * phonon, upper, mass) / scale
assert abs(near / np.sqrt(1e-4) - 1) < 1e-3
assert abs(far / (np.log(160) / 80) - 1) < 5e-3

# Test: position and height of the maximum, for unrelated parameter sets
for m_test, w_test, d_test in ((mass, phonon, coupling), (0.07, 0.0013, 0.02),
                               (1.3, 0.004, 0.2)):
    x_num, s_num = find_peak(
        lambda x: numeric_loss(x * w_test, [(w_test, d_test)], m_test)
        / (m_test * w_test * d_test), 1.01, 6)
    assert abs(x_num - x_loss) < 1e-5 and abs(s_num - height) < 1e-8
assert abs(x_loss - 1.72) < 0.005

# Test: one maximum only
grid = np.concatenate((np.linspace(1.001, x_loss, 60),
                       np.linspace(x_loss, 30, 200)[1:]))
curve = np.array([numeric_loss(x * phonon, upper, mass) for x in grid])
assert np.all(np.diff(curve[:60]) > 0) and np.all(np.diff(curve[59:]) < 0)

# Test: rate and momentum loss share another maximum
x_rate, _ = find_peak(lambda x: shell_rates(x * phonon, phonon, coupling, mass)[0]
                      / phonon, 1.01, 9)
x_force, force_height = find_peak(
    lambda x: shell_rates(x * phonon, phonon, coupling, mass)[1] / scale, 1.01, 9)
assert abs(x_rate - x_mom) < 1e-4 and abs(x_force - x_mom) < 1e-4
assert abs(force_height - u_mom) < 1e-8

# Balance of gain and mean loss for motion along the electric force
peak_force = scale * height
peak_field = peak_force * MV_PER_CM
assert weak_field < peak_field < oxide_field
drive = weak_field / MV_PER_CM / scale
x_stable = brentq(lambda x: float(shape(x)) - drive, 1.0, x_loss)
x_unstable = brentq(lambda x: float(shape(x)) - drive, x_loss, 500)


def evolve(start, push):
    answer = solve_ivp(lambda s, y: push - shape(y), (0, 300), [start],
                       method="LSODA", rtol=1e-8, atol=1e-10)
    assert answer.success
    return answer.y[0, -1]


assert abs(evolve(0.9 * x_unstable, drive) - x_stable) < 1e-4
assert abs(evolve(0.5, drive) - x_stable) < 1e-4
assert evolve(1.1 * x_unstable, drive) > 2 * x_unstable
assert evolve(0.5, 1.05 * height) > 2 * x_loss

# Example and neglected effects
peak_energy = x_loss * phonon
peak_rate = shell_rates(peak_energy, phonon, coupling, mass)[0]
free_path_nm = speed(peak_energy, mass) / peak_rate * BOHR_NM
gain_ev = oxide_field / 10 * free_path_nm
nonpar = HARTREE_EV / gap_ev
variants = (("lower phonon added, 0 K", both, 0.0, 0.0),
            ("upper phonon only, 300 K", upper, 0.0, temperature),
            ("both phonons, 300 K", both, 0.0, temperature),
            ("nonparabolic band, 0 K", upper, nonpar, 0.0))
angles = (np.arange(40000) + 0.5) / 40000 * np.pi - np.pi / 2
smeared = np.mean(shape((peak_energy + peak_rate / 2 * np.tan(angles)) / phonon))

print(f"root u of 2u tanh u = 1: {u_loss:.5f}")
print(f"loss maximum, E/phonon energy: {x_loss:.4f}")
print(f"loss maximum, height/(m w D): {height:.4f}")
print(f"root u of u tanh u = 1: {u_mom:.5f}")
print(f"rate and momentum-loss maximum, E/phonon energy: {x_mom:.4f}")
print(f"momentum-loss maximum, height/(m w D): {force_height:.4f}")
print(f"largest relative gap to dielectric calculation: {dielectric_error:.1e}")
for x in (1.1, 1.5, 3.0, 5.0, 10.0):
    print(f"loss/(m w D) at E/phonon energy {x:.1f}: {float(shape(x)):.4f}")
print(f"band mass: {mass:.2f} electron masses")
print(f"upper phonon energy: {phonon_ev:.3f} eV")
print(f"dielectric constants above, below upper mode: {eps_high:.2f}, {eps_mid:.2f}")
print(f"coupling D of upper mode: {coupling:.4f}")
print(f"Frohlich constant alpha: {alpha:.3f}")
print(f"loss scale m w D: {scale * EV_PER_NM:.4f} eV/nm")
print(f"electron energy at peak loss: {peak_energy * HARTREE_EV:.4f} eV")
print(f"peak loss: {peak_force:.3e} hartree/bohr")
print(f"peak loss: {peak_force * EV_PER_NM:.4f} eV/nm")
print(f"equivalent field: {peak_field:.3f} MV/cm")
print(f"speed at peak: {speed(peak_energy, mass) * BOHR_NM / TIME_FS:.3f} nm/fs")
print(f"mean time between emissions at peak: {TIME_FS / peak_rate:.2f} fs")
print(f"mean free path at peak: {free_path_nm:.2f} nm")
print(f"oxide thickness: {thickness_nm:.1f} nm")
print(f"thickness/free path: {thickness_nm / free_path_nm:.2f}")
print(f"oxide field: {oxide_field:.1f} MV/cm")
print(f"energy gain per free path in oxide field: {gain_ev:.2f} eV")
print(f"weak field for balance: {weak_field:.2f} MV/cm")
print(f"stable balance energy: {x_stable * phonon_ev:.3f} eV")
print(f"unstable balance energy: {x_unstable * phonon_ev:.3f} eV")
print(f"lower phonon energy: {low_phonon_ev:.3f} eV")
print(f"static dielectric constant: {eps_static:.2f}")
print(f"gap used for nonparabolicity: {gap_ev:.1f} eV")
for label, modes, bend, temp in variants:
    e_var, s_var = find_peak(
        lambda e: numeric_loss(e / HARTREE_EV, modes, mass, bend, temp), 0.16, 0.6)
    print(f"{label}: peak at {e_var:.4f} eV, {s_var * EV_PER_NM:.4f} eV/nm")
print(f"lifetime width hbar W at peak: {peak_rate * HARTREE_EV:.4f} eV")
print(f"lifetime width/phonon energy: {peak_rate / phonon:.3f}")
print(f"loss at peak energy after Lorentzian smearing: "
      f"{smeared * scale * EV_PER_NM:.4f} eV/nm")
print("PASS")
```

Running it gives:

```
root u of 2u tanh u = 1: 0.77170
loss maximum, E/phonon energy: 1.7235
loss maximum, height/(m w D): 0.4477
root u of u tanh u = 1: 1.19968
rate and momentum-loss maximum, E/phonon energy: 3.2767
momentum-loss maximum, height/(m w D): 1.1997
largest relative gap to dielectric calculation: 1.1e-04
loss/(m w D) at E/phonon energy 1.1: 0.2829
loss/(m w D) at E/phonon energy 1.5: 0.4390
loss/(m w D) at E/phonon energy 3.0: 0.3821
loss/(m w D) at E/phonon energy 5.0: 0.2887
loss/(m w D) at E/phonon energy 10.0: 0.1818
band mass: 0.50 electron masses
upper phonon energy: 0.153 eV
dielectric constants above, below upper mode: 2.25, 3.00
coupling D of upper mode: 0.1111
Frohlich constant alpha: 0.741
loss scale m w D: 0.1606 eV/nm
electron energy at peak loss: 0.2637 eV
peak loss: 1.399e-04 hartree/bohr
peak loss: 0.0719 eV/nm
equivalent field: 0.719 MV/cm
speed at peak: 0.431 nm/fs
mean time between emissions at peak: 4.94 fs
mean free path at peak: 2.13 nm
oxide thickness: 10.0 nm
thickness/free path: 4.70
oxide field: 8.0 MV/cm
energy gain per free path in oxide field: 1.70 eV
weak field for balance: 0.50 MV/cm
stable balance energy: 0.173 eV
unstable balance energy: 0.675 eV
lower phonon energy: 0.063 eV
static dielectric constant: 3.90
gap used for nonparabolicity: 9.0 eV
lower phonon added, 0 K: peak at 0.2478 eV, 0.0869 eV/nm
upper phonon only, 300 K: peak at 0.2641 eV, 0.0718 eV/nm
both phonons, 300 K: peak at 0.2486 eV, 0.0866 eV/nm
nonparabolic band, 0 K: peak at 0.2777 eV, 0.0750 eV/nm
lifetime width hbar W at peak: 0.1333 eV
lifetime width/phonon energy: 0.871
loss at peak energy after Lorentzian smearing: 0.0537 eV/nm
PASS
```
